**Jander and Ginstling-Brounshtein conversion times for a sphere**

For a sphere of radius R converted through a quasi-steady product shell of equal volume, the full conversion time is R²/6K, whereas Jander's planar flux gives R²/2K. Here K is the core volume consumed per arriving unit times the integral of the diffusivity over concentration, and x = 1 − r/R is the relative depth reached when the core radius is r. The program integrates both recession laws and asserts that their time ratio is 1/(1 − 2x/3), which reaches 3 at full conversion. It also solves the steady shell with a composition-dependent diffusivity and asserts that the planar estimate of the current is too small by the factor r/R. A moving-boundary diffusion solution is compared with an integral identity and with the bounds G ≤ τ ≤ (1+S)G, where τ = Kt/R², G is the scaled Ginstling-Brounshtein time and S measures storage in the shell. For R = 1000 nm and K = 100 nm²/s, the output gives full times of 1667 s and 5000 s. With a product-to-reactant volume ratio of 1.54, Jander's time is 2.6 times the quasi-steady result instead of three times. The input values are rough ones for alumina grains turning into zinc aluminate, and the program also sizes the effects of heating, temperature error, grain size and a finite interface reaction.

## Program and output

```python
"""
Result under test: for a sphere converted through a product shell, with equal
product and reactant volumes, Jander's full conversion time is three times
the Ginstling-Brounshtein (GB) time for the same rate constant K.
  R: initial radius; r: core radius; x = 1-r/R; alpha = 1-(r/R)^3
  K: core volume consumed per arriving unit times the integral of D dc
  GB time:     (R^2/K)*(x^2/2-x^3/3)
  Jander time: (R^2/K)*x^2/2
  S: core volume per arriving unit times the concentration difference
  z: product volume divided by the reactant volume consumed
Lengths in nm, times in s, temperatures in K, energies in eV.
"""
import numpy as np
from scipy.constants import k as boltzmann_J, e as charge_C
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.optimize import brentq

kB = boltzmann_J / charge_C

# Rough values for alumina grains turning into zinc aluminate spinel.
R = 1000.0
K = 100.0
T = 1473.0
E_act = 4.0
molar_volume_core = 26.0
molar_volume_product = 40.0
S_example = 0.02
heating_rate = 10.0 / 60.0
z = molar_volume_product / molar_volume_core


def gb_scaled(x):
    return x**2 / 2 - x**3 / 3


# Steady diffusion through a shell with composition-dependent diffusivity.
core = 0.4


def shell_equation(radius, conc, current):
    return np.array([current[0] / (4*np.pi*radius**2*(1 + 2*conc[0]))])


def shell_boundaries(left, right, current):
    return np.array([left[0], right[0] - 1.0])


mesh = np.linspace(core, 1.0, 60)
guess = ((mesh - core) / (1 - core))[None, :]
shell = solve_bvp(shell_equation, shell_boundaries, mesh, guess,
                  p=[10.0], tol=1e-8, max_nodes=20000)
assert shell.success
diffusivity_integral = quad(lambda c: 1 + 2*c, 0, 1)[0]
current_formula = 4*np.pi*core/(1 - core)*diffusivity_integral
current_planar = 4*np.pi*core**2/(1 - core)*diffusivity_integral
assert abs(shell.p[0]/current_formula - 1) < 1e-5
planar_fraction = current_planar / shell.p[0]
assert abs(planar_fraction - core) < 1e-5


# Full time-dependent diffusion with a moving core boundary.
# W = radius*concentration, on a coordinate running from core to surface.
def moving_boundary(S, core_end, cells=100):
    xi = np.linspace(0.0, 1.0, cells + 1)
    h = xi[1]

    def rhs(log_thickness, state):
        W = np.concatenate(([0.0], state[:-1], [1.0]))
        thickness = np.exp(log_thickness)
        s = 1 - thickness
        slope = (4*W[1] - W[2]) / (2*h)
        first = (W[2:] - W[:-2]) / (2*h)
        second = (W[2:] - 2*W[1:-1] + W[:-2]) / h**2
        dW = s*second/(S*slope) - (1 - xi[1:-1])*first
        return np.append(dW, thickness**2*s/slope)

    start = np.append(xi[1:-1], 0.0)
    run = solve_ivp(rhs, (np.log(1e-3), np.log(1 - core_end)), start,
                    method="BDF", rtol=1e-6, atol=1e-9)
    assert run.success
    W = np.concatenate(([0.0], run.y[:-1, -1], [1.0]))
    stored = S*(1 - core_end)**2*np.trapezoid((1 - xi)*W, xi) \
        if hasattr(np, "trapezoid") else \
        S*(1 - core_end)**2*np.trapz((1 - xi)*W, xi)
    return run.y[-1, -1], stored


storage_delay = {}
for S, core_end in [(0.5, 0.5), (0.5, 0.02), (S_example, 0.02)]:
    tau, stored = moving_boundary(S, core_end)
    quasi_steady = gb_scaled(1 - core_end)
    assert abs(tau - quasi_steady - stored) < 2e-4*quasi_steady
    assert quasi_steady < tau < (1 + S)*quasi_steady
    storage_delay[(S, core_end)] = tau/quasi_steady - 1
    if S == S_example:
        full_model_ratio = (1 - core_end)**2/2/tau
        limit_ratio = 1/(1 - 2*(1 - core_end)/3)
        assert abs(full_model_ratio/limit_ratio - 1) < 1.1*S


# Conversion times by integrating the two recession laws.
def time_spherical(r_end):
    return quad(lambda r: r*(R - r)/(K*R), r_end, R)[0]


def time_planar(r_end):
    return quad(lambda r: (R - r)/K, r_end, R)[0]


table = []
for alpha in [0.1, 0.5, 0.9, 0.99, 1.0]:
    r_end = R*(1 - alpha)**(1/3)
    t_gb, t_j = time_spherical(r_end), time_planar(r_end)
    gb_alpha = 1 - 2*alpha/3 - (1 - alpha)**(2/3)
    jander_alpha = (1 - (1 - alpha)**(1/3))**2
    assert abs(2*K*t_gb/R**2 - gb_alpha) < 1e-10
    assert abs(2*K*t_j/R**2 - jander_alpha) < 1e-10
    assert abs(t_j/t_gb - 1/(1 - 2*(1 - r_end/R)/3)) < 1e-8
    table.append((alpha, R - r_end, t_gb, t_j, t_j/t_gb))
t_gb_full, t_j_full = table[-1][2], table[-1][3]
assert abs(t_j_full/t_gb_full - 3) < 1e-9

# What Jander predicts at the moment when the spherical law has finished.
r_left = brentq(lambda r: time_planar(r) - t_gb_full, 0.0, R)
assert abs((1 - r_left/R) - 1/np.sqrt(3)) < 1e-8
alpha_jander_at_end = 1 - (r_left/R)**3


# Unequal volumes: the outer radius moves with the product volume.
def full_time_volume(ratio):
    def slowness(r):
        outer = (r**3 + ratio*(R**3 - r**3))**(1/3)
        return r*(outer - r)/(K*outer)
    return quad(slowness, 0, R)[0]


for ratio in [0.8, z, 2.2]:
    formula = R**2/K*(ratio - ratio**(2/3))/(2*(ratio - 1))
    assert abs(full_time_volume(ratio)/formula - 1) < 1e-8
assert abs(full_time_volume(1.0001)/t_gb_full - 1) < 1e-4
t_volume = full_time_volume(z)

# First-order interface reaction in series with shell diffusion.
k_interface = R/(0.1*t_gb_full)


def slowness_with_interface(r):
    if r == 0:
        return 1/k_interface
    conductance = K*R/(r*(R - r))
    level = brentq(lambda u: k_interface*u - conductance*(1 - u), 0, 1,
                   xtol=1e-14)
    return 1/(k_interface*level)


t_interface = quad(slowness_with_interface, 0, R*(1 - 1e-9))[0]
assert abs(t_interface - t_gb_full - R/k_interface) < 1e-5*t_gb_full


# Temperature effects through an Arrhenius rate constant.
def rate_factor(temperature):
    return np.exp(-E_act/kB*(1/temperature - 1/T))


T_triple = brentq(lambda temp: rate_factor(temp) - 3, T, T + 300)
assert abs(1/T - 1/T_triple - kB*np.log(3)/E_act) < 1e-10
ramp_time = quad(rate_factor, T - 700, T)[0]/heating_rate
ramp_estimate = kB*T**2/(E_act*heating_rate)*(1 - 2*kB*T/E_act)
assert abs(ramp_time/ramp_estimate - 1) < 0.02

R_large = 1.2*R
t_large = quad(lambda r: r*(R_large - r)/(K*R_large), 0, R_large)[0]
assert abs(t_large/t_gb_full - 1.2**2) < 1e-8

print("INPUTS (rough values, alumina to zinc aluminate)")
print(f"grain radius R = {R:.0f} nm")
print(f"rate constant K = {K:.0f} nm^2/s")
print(f"temperature = {T:.0f} K")
print(f"activation energy = {E_act:.1f} eV")
print(f"molar volume, alumina = {molar_volume_core:.0f} cm^3/mol")
print(f"molar volume, spinel = {molar_volume_product:.0f} cm^3/mol")
print(f"storage parameter S = {S_example:.2f} (no unit)")
print(f"heating rate = {heating_rate:.4f} K/s")
print("SHELL CURRENT TEST")
print(f"core radius / outer radius = {core:.2f}")
print(f"planar current / solved current = {planar_fraction:.4f}")
print("CONVERSION TIMES, EQUAL VOLUMES")
print("alpha  shell(nm)  GB(s)  Jander(s)  ratio")
for alpha, layer, t_gb, t_j, ratio in table:
    print(f"{alpha:.2f}  {layer:.1f}  {t_gb:.1f}  {t_j:.1f}  {ratio:.3f}")
print(f"full time, GB = {t_gb_full/60:.1f} min")
print(f"full time, Jander = {t_j_full/60:.1f} min")
print(f"Jander alpha at GB completion = {alpha_jander_at_end:.4f}")
print(f"temperature rise that triples K = {T_triple - T:.1f} K")
print("FULL DIFFUSION TEST (delay relative to GB)")
for (S, core_end), delay in storage_delay.items():
    print(f"S={S:.2f}, r/R={core_end:.2f}: delay = {100*delay:.2f} %")
print(f"Jander/full-model time, S={S_example:.2f}, r/R=0.02:"
      f" {full_model_ratio:.3f}")
print(f"Jander/GB time at r/R=0.02: {limit_ratio:.3f}")
print("NEGLECTED EFFECTS")
print(f"volume ratio z = {z:.3f}")
print(f"full time with expansion = {t_volume:.1f} s")
print(f"expansion time / GB time = {t_volume/t_gb_full:.3f}")
print(f"Jander time / expansion time = {t_j_full/t_volume:.3f}")
print(f"heating ramp equals {ramp_time:.0f} s at temperature")
print(f"ramp share of GB full time = {100*ramp_time/t_gb_full:.1f} %")
print(f"K change for +10 K = {100*(rate_factor(T + 10) - 1):.1f} %")
print(f"full time, 20% larger radius = {t_large:.0f} s")
print(f"interface speed for 10% delay = {k_interface:.2f} nm/s")
print(f"full time at that speed = {t_interface:.1f} s")
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS (rough values, alumina to zinc aluminate)
grain radius R = 1000 nm
rate constant K = 100 nm^2/s
temperature = 1473 K
activation energy = 4.0 eV
molar volume, alumina = 26 cm^3/mol
molar volume, spinel = 40 cm^3/mol
storage parameter S = 0.02 (no unit)
heating rate = 0.1667 K/s
SHELL CURRENT TEST
core radius / outer radius = 0.40
planar current / solved current = 0.4000
CONVERSION TIMES, EQUAL VOLUMES
alpha  shell(nm)  GB(s)  Jander(s)  ratio
0.10  34.5  5.8  6.0  1.024
0.50  206.3  183.5  212.8  1.159
0.90  535.8  922.8  1435.6  1.556
0.99  784.6  1467.9  3077.6  2.097
1.00  1000.0  1666.7  5000.0  3.000
full time, GB = 27.8 min
full time, Jander = 83.3 min
Jander alpha at GB completion = 0.9245
temperature rise that triples K = 53.2 K
FULL DIFFUSION TEST (delay relative to GB)
S=0.50, r/R=0.50: delay = 22.63 %
S=0.50, r/R=0.02: delay = 35.67 %
S=0.02, r/R=0.02: delay = 1.82 %
Jander/full-model time, S=0.02, r/R=0.02: 2.833
Jander/GB time at r/R=0.02: 2.885
NEGLECTED EFFECTS
volume ratio z = 1.538
full time with expansion = 1910.9 s
expansion time / GB time = 1.147
Jander time / expansion time = 2.617
heating ramp equals 264 s at temperature
ramp share of GB full time = 15.9 %
K change for +10 K = 23.7 %
full time, 20% larger radius = 2400 s
interface speed for 10% delay = 6.00 nm/s
full time at that speed = 1833.3 s
ALL CHECKS PASSED
```
